\section{Determinant formula for many-body absorption amplitudes}

An X-ray photon lifts a core electron into the valence shell, and the core hole left behind can change the valence orbitals. If the electrons are independent before and after absorption, the transition amplitude between the two many-electron states is one determinant. This page derives that determinant, reduces all final configurations to minors of one matrix $\zeta$, proves the sum rule for the total weight, and evaluates the formulas for a model metal wire.

\subsection{Premises and conventions}

\begin{enumerate}
\item One spin channel is treated first. It contains one core orbital $|b\rangle$ and a valence space of finite dimension $M$ orthogonal to $|b\rangle$.
\item The initial valence orbitals $|\varphi_1\rangle,\dots,|\varphi_M\rangle$ form an orthonormal basis of the valence space. The first $N$ are occupied, with $1\le N<M$. The index $v$ runs over the occupied ones and $c$ over the empty ones, $c=N+1,\dots,M$.
\item The final valence orbitals $|f_1\rangle,\dots,|f_M\rangle$ are eigenstates of the one-electron Hamiltonian that includes the core-hole potential. They form an orthonormal basis of the same valence space and are numbered by ascending energy $E_m$.
\item The core orbital is the same before and after absorption.
\item The light couples through a one-electron operator $o$, and $o_c=\langle\varphi_c|o|b\rangle$.
\end{enumerate}

Let $a_k^\dagger$ create an electron in $\varphi_k$, $a_b^\dagger$ one in $b$, and $\tilde a_m^\dagger$ one in $f_m$. The initial state is
\begin{equation}
|\Psi_i\rangle=a_1^\dagger a_2^\dagger\cdots a_N^\dagger a_b^\dagger|0\rangle .
\label{initial}
\end{equation}
A final state has an empty core orbital and $N+1$ valence electrons. It is labelled by a set $s$ of indices $s_1<s_2<\dots<s_{N+1}$ taken from $1,\dots,M$:
\begin{equation}
|\Psi_s\rangle=\tilde a_{s_1}^\dagger\tilde a_{s_2}^\dagger\cdots\tilde a_{s_{N+1}}^\dagger|0\rangle .
\label{final}
\end{equation}
The amplitude sought is $A_s=\langle\Psi_s|O|\Psi_i\rangle$, where
\begin{equation}
O=\sum_{p,q}\langle p|o|q\rangle\,a_p^\dagger a_q ,
\end{equation}
and $p,q$ run over $b$ and all initial valence orbitals. The weight of configuration $s$ is $|A_s|^2$.

\subsection{Step 1: which terms of the operator survive}

The state $|\Psi_s\rangle$ contains no core electron, while $|\Psi_i\rangle$ contains one. A term $a_p^\dagger a_q$ can connect them if it removes the core electron and does not put it back. This requires $q=b$ and $p\neq b$.

For a valence index $p$, the product $a_p^\dagger a_b$ commutes with each $a_v^\dagger$, because
\begin{equation}
[a_p^\dagger a_b,a_v^\dagger]=a_p^\dagger\{a_b,a_v^\dagger\}-\{a_p^\dagger,a_v^\dagger\}a_b=0 .
\end{equation}
It can therefore be moved to the right until it meets $a_b^\dagger$, and $a_ba_b^\dagger|0\rangle=|0\rangle$ gives
\begin{equation}
a_p^\dagger a_b|\Psi_i\rangle=a_1^\dagger\cdots a_N^\dagger a_p^\dagger|0\rangle .
\label{replace}
\end{equation}
If $p\le N$, the same creation operator occurs twice and the state vanishes. The sum is left with the initially empty orbitals:
\begin{equation}
A_s=\sum_{c>N}o_c\,\langle\Psi_s|a_1^\dagger\cdots a_N^\dagger a_c^\dagger|0\rangle .
\label{sumc}
\end{equation}

\subsection{Step 2: overlap of two determinants}

Let $g_1,\dots,g_K$ be any valence orbitals, and let $a^\dagger(g_j)$ create an electron in $g_j$. Since the final orbitals are complete in the valence space,
\begin{equation}
a^\dagger(g_j)=\sum_{m=1}^{M}\langle f_m|g_j\rangle\,\tilde a_m^\dagger .
\end{equation}
Multiply $K$ such sums and project on $\tilde a_{s_1}^\dagger\cdots\tilde a_{s_K}^\dagger|0\rangle$. A product of creation operators contributes when its indices are a permutation $\pi$ of $s_1,\dots,s_K$, and sorting it into ascending order gives the sign of $\pi$. Hence
\begin{equation}
\langle 0|\tilde a_{s_K}\cdots\tilde a_{s_1}\,a^\dagger(g_1)\cdots a^\dagger(g_K)|0\rangle
=\sum_\pi{\rm sgn}(\pi)\prod_{j=1}^{K}\langle f_{s_{\pi(j)}}|g_j\rangle
=\det\big[\langle f_{s_i}|g_j\rangle\big].
\label{overlap}
\end{equation}

\subsection{Step 3: the amplitude as one determinant}

Insert \eqref{overlap} with $K=N+1$ into \eqref{sumc}. The determinants in the sum share their first $N$ columns and differ in the last. A determinant is linear in each column, so the sum over $c$ can be carried into the last column:
\begin{equation}
A_s=\det\begin{pmatrix}
\langle f_{s_1}|\varphi_1\rangle&\cdots&\langle f_{s_1}|\varphi_N\rangle&w_{s_1}\\
\vdots&&\vdots&\vdots\\
\langle f_{s_{N+1}}|\varphi_1\rangle&\cdots&\langle f_{s_{N+1}}|\varphi_N\rangle&w_{s_{N+1}}
\end{pmatrix},
\qquad
w_m=\sum_{c>N}\langle f_m|\varphi_c\rangle\,o_c .
\label{main}
\end{equation}
This is the determinant formula. The first $N$ columns describe the response of the occupied orbitals to the core hole, and the last column describes the electron that arrives from the core.

The last column can be simplified. Adding $\sum_{v\le N}\langle f_m|\varphi_v\rangle\langle\varphi_v|o|b\rangle$ to it adds a combination of the first $N$ columns and leaves the determinant unchanged. The two sums together run over a complete valence basis, so $w_m$ may be replaced in \eqref{main} by
\begin{equation}
w'_m=\langle f_m|o|b\rangle .
\label{short}
\end{equation}

As a check, let the core hole leave the orbitals unchanged, $f_m=\varphi_m$. Then $w_m=0$ for $m\le N$ and $w_m=o_m$ for $m>N$. If $s$ lacks one of the indices $1,\dots,N$, the corresponding overlap column is zero and $A_s=0$. The remaining sets are $\{1,\dots,N,c\}$, and \eqref{main} gives $A_s=o_c$, the one-electron amplitude.

\subsection{Step 4: all configurations from one matrix}

Collect the rows for all $M$ final orbitals in an $M\times(N+1)$ matrix $\mathcal A$, whose row $m$ is
\begin{equation}
\big(\langle f_m|\varphi_1\rangle,\dots,\langle f_m|\varphi_N\rangle,w_m\big).
\end{equation}
Each amplitude is the determinant of $N+1$ rows of $\mathcal A$. Take as reference the configuration with the $N+1$ lowest final orbitals. Let $\mathcal R$ be the square matrix of the first $N+1$ rows, let $D=\det\mathcal R$ be the reference amplitude, and assume $D\neq0$. Define
\begin{equation}
\zeta=\mathcal A_{>}\,\mathcal R^{-1},
\label{zeta}
\end{equation}
where $\mathcal A_{>}$ holds the rows $m>N+1$. The rows of $\zeta$ are labelled by $p=N+2,\dots,M$ and its columns by $h=1,\dots,N+1$. By construction, row $p$ of $\mathcal A$ is $\sum_h\zeta_{ph}$ times row $h$ of $\mathcal R$.

A general configuration arises by emptying $n$ reference orbitals $h_1<\dots<h_n$ and filling $n$ orbitals $p_1<\dots<p_n$ above them. Write the row of $p_r$ in the place that $h_r$ has vacated. The resulting matrix is $Z\mathcal R$, where $Z$ is the unit matrix with row $h_r$ replaced by row $p_r$ of $\zeta$, for each $r$. Thus the determinant is $D\det Z$.

Each untouched row $i$ of $Z$ has a single nonzero entry, a 1 on the diagonal. Expanding $\det Z$ along that row removes row $i$ and column $i$ with a positive sign. After all untouched rows are removed, an $n\times n$ determinant remains:
\begin{equation}
A_{h\to p}=D\,\det\begin{pmatrix}
\zeta_{p_1h_1}&\cdots&\zeta_{p_1h_n}\\
\vdots&&\vdots\\
\zeta_{p_nh_1}&\cdots&\zeta_{p_nh_n}
\end{pmatrix}.
\label{minor}
\end{equation}
For $n=0$ the minor is set to 1. Restoring the ascending order of \eqref{final} can change the sign of $A_{h\to p}$ but not its weight.

One inversion of order $N+1$ therefore serves all configurations, and a configuration with $n$ electron--hole pairs needs a further determinant of order $n$. Its energy above the reference is $\sum_r(E_{p_r}-E_{h_r})$, because the electrons are independent.

The replacement \eqref{short} leaves $\zeta$ unchanged. It multiplies $\mathcal A$ from the right by an invertible matrix $T$, and $\mathcal A_{>}T(\mathcal RT)^{-1}=\mathcal A_{>}\mathcal R^{-1}$. The same argument shows that $\zeta$ does not depend on a common factor in the matrix elements of $o$.

\subsection{Step 5: the total weight}

The Cauchy--Binet theorem states that the squared moduli of all determinants formed from $N+1$ rows of $\mathcal A$ add up to $\det(\mathcal A^\dagger\mathcal A)$. The elements of this Gram matrix follow from the completeness of the final orbitals. Define $|w\rangle=\sum_{c>N}|\varphi_c\rangle o_c$, so that $w_m=\langle f_m|w\rangle$. Then
\begin{align}
\sum_m\langle\varphi_v|f_m\rangle\langle f_m|\varphi_{v'}\rangle&=\delta_{vv'},\\
\sum_m\langle\varphi_v|f_m\rangle\langle f_m|w\rangle&=\langle\varphi_v|w\rangle=0,\\
\sum_m|\langle f_m|w\rangle|^2&=\langle w|w\rangle=\sum_{c>N}|o_c|^2 .
\end{align}
The second line vanishes because $|w\rangle$ contains initially empty orbitals and $\varphi_v$ is occupied. The Gram matrix is diagonal, with $N$ entries equal to 1 and one entry $\langle w|w\rangle$. Its determinant gives the sum rule
\begin{equation}
\sum_s|A_s|^2=\sum_{c>N}|\langle\varphi_c|o|b\rangle|^2 .
\label{sumrule}
\end{equation}
The right side contains initial-state orbitals alone. Under the stated premises the core-hole potential redistributes weight among configurations and leaves the total unchanged.

The weight can also be sorted by the number of pairs. Let $G=\zeta^\dagger\zeta$, and let $W_n$ be the weight of all configurations with $n$ pairs. For a fixed set of holes, Cauchy--Binet turns the sum over particle sets into the principal minor of $G$ on those holes. Summing over hole sets gives the sum of all $n\times n$ principal minors of $G$, which is the coefficient of $\lambda^n$ in $\det(1+\lambda G)$. Therefore
\begin{equation}
\sum_{n\ge0}\lambda^nW_n=|D|^2\det(1+\lambda G),
\qquad W_0=|D|^2,\qquad W_1=|D|^2\,{\rm tr}\,G .
\label{classes}
\end{equation}
At $\lambda=1$ this reproduces the total weight \eqref{sumrule}.

\subsection{Step 6: the opposite spin}

Let $o$ and both one-electron Hamiltonians be independent of spin, let both states have a definite number of electrons of each spin, and let the vacancy be in the core orbital of spin $\sigma$. The core electron of opposite spin remains in its orbital and contributes a factor 1. Overlaps between different spins vanish, so the overlap matrix is block diagonal. The amplitude is, up to a sign set by operator order, the determinant \eqref{main} for spin $\sigma$ times an overlap determinant of order $N'$ for the $N'$ valence electrons of opposite spin.

The overlap matrix of the opposite spin has orthonormal columns when all $M$ final orbitals are listed. By Cauchy--Binet its squared determinants add up to 1. Summed over all configurations of the opposite spin, the weights of channel $\sigma$ are those derived above.

\subsection{Numerical illustration: a wire one atom wide}

Consider a model of a metal line reduced to a chain of $L$ atoms, with $L$ even. The following features are assumed: one orbital per site and one spin channel, nearest-neighbour hopping $-t$ with $t>0$, half filling $N=L/2$, absorption at the end atom $x=1$, a core-hole potential $-t$ on that atom, and a local transition element $\langle x|o|b\rangle=d\,\delta_{x1}$.

\paragraph{Initial orbitals.} With $\varphi(0)=\varphi(L+1)=0$, the chain equation $-t\varphi(x-1)-t\varphi(x+1)=\varepsilon\varphi(x)$ has the normalized solutions
\begin{equation}
\varphi_k(x)=\sqrt{\frac{2}{L+1}}\,\sin\frac{\pi kx}{L+1},\qquad
\varepsilon_k=-2t\cos\frac{\pi k}{L+1},\qquad k=1,\dots,L .
\label{phi}
\end{equation}

\paragraph{Final orbitals.} At $x=1$ the equation becomes $-t\chi(1)-t\chi(2)=E\chi(1)$. This is the equation of the unperturbed interior with the boundary condition $\chi(0)=\chi(1)$, which $\cos[\theta(x-\tfrac12)]$ satisfies. The condition $\chi(L+1)=0$ at the other end requires $\cos[\theta(L+\tfrac12)]=0$. Hence
\begin{equation}
\chi_m(x)=\frac{2}{\sqrt{2L+1}}\cos\!\big[\theta_m(x-\tfrac12)\big],\quad
\theta_m=\frac{(2m-1)\pi}{2L+1},\quad E_m=-2t\cos\theta_m ,
\label{chi}
\end{equation}
with $m=1,\dots,L$. The prefactor follows from
\begin{equation}
\sum_{x=1}^{L}\cos^2\!\big[\theta_m(x-\tfrac12)\big]
=\frac L2+\frac{\sin(2L\theta_m)}{4\sin\theta_m}=\frac{2L+1}{4},
\end{equation}
where $2L\theta_m=(2m-1)\pi-\theta_m$ gives $\sin(2L\theta_m)=\sin\theta_m$. The $L$ energies are distinct, so these orbitals are orthogonal and complete.

\paragraph{Matrix and total weight.} The overlaps are $\langle f_m|\varphi_k\rangle=\sum_x\chi_m(x)\varphi_k(x)$, and by \eqref{short} the last column may be taken as $w'_m=d\,\chi_m(1)$. The total weight is $d^2\sum_{c>N}\varphi_c(1)^2$. Equation \eqref{phi} gives $\varphi_{L+1-k}(1)^2=\varphi_k(1)^2$, and $k\to L+1-k$ exchanges occupied and empty orbitals. The two groups thus contribute equally to the complete sum, which is 1, and the total weight is $d^2/2$ for each even $L$.

\paragraph{Six atoms.} For $L=6$ there are $N=3$ initial valence electrons and four final ones. The reference amplitude is $D/d=$ 0.6027. The matrix $\zeta$ has two rows and four columns:

\begin{tabular}{lrrrr}
 & $h=1$ & $h=2$ & $h=3$ & $h=4$\\
$p=5$ & 0.0224 & 0.0301 & 0.0622 & 0.5477\\
$p=6$ & 0.0152 & 0.0199 & 0.0380 & 0.2629
\end{tabular}

Moving the electrons from orbitals 3 and 4 to orbitals 5 and 6 gives, by \eqref{minor},
\begin{equation}
A_{34\to56}=D\,(\zeta_{53}\zeta_{64}-\zeta_{54}\zeta_{63}),
\end{equation}
which amounts to -0.00268 in units of $d$. The determinant of rows 1, 2, 5 and 6 of $\mathcal A$ has the same value.

\paragraph{Growing length.} Let $S_N$ be the overlap of the $N$ lowest final orbitals, all filled, with the $N$ occupied initial orbitals. By \eqref{overlap} it is the determinant of the upper left $N\times N$ block of $\mathcal R$. The table lists its square and the weights from \eqref{classes}, with $W_{\ge2}$ the weight of all configurations with two or more pairs.

\begin{tabular}{rrrrr}
$L$ & $S_N^2$ & $W_0/d^2$ & $W_1/d^2$ & $W_{\ge2}/d^2$\\
6 & 0.8985 & 0.3632 & 0.1367 & 0.000013\\
12 & 0.8652 & 0.2687 & 0.2311 & 0.000240\\
24 & 0.8316 & 0.1914 & 0.3074 & 0.001218\\
48 & 0.7981 & 0.1334 & 0.3630 & 0.003595
\end{tabular}

Over these lengths the overlap $S_N^2$ and the reference weight $W_0$ both fall from each row to the next. The three weights in every row add up to $1/2$ within rounding, as the sum rule requires.